# Choosing the energy window and mesh for reconstructing a transmission phase

## The result and the setting

A program that computes electron transport may ask for an energy window and a mesh on which the transmission probability $T(E)$ is evaluated. For a current, the window need only cover the energies that carry it. If the phase of the transmission amplitude is also to be obtained from $T$, the window has a second task, because the phase at one energy depends on $T$ at all energies.

For one channel in one dimension, with outer wave number $k>0$ and $N$ bound states at energies $-\hbar^2\kappa_j^2/2m$, the phase is

$$\theta(k)=2\sum_{j=1}^{N}\arctan\frac{\kappa_j}{k}-\frac{k}{\pi}\,\mathrm P\!\!\int_0^\infty\frac{\ln T(q)}{q^2-k^2}\,dq. \tag{1}$$

P denotes the principal value. The first term, the bound part, is not contained in the integral over $T$ and needs the bound levels as a separate input. The second is the dispersion part.

The assumptions are these. The wave equation is $-\psi''+U\psi=k^2\psi$ with $U=2mV/\hbar^2$ real, integrable and zero outside $0<x<L$. The mass is constant and the potential has the same level on both sides. A wave $e^{ikx}$ from the left leaves as $t(k)e^{ikx}$, so free motion has $t=1$, and $T=|t|^2$. The phase $\theta=\arg t$ is followed continuously from $\theta(\infty)=0$.

## Why the modulus carries the phase

**The amplitude as an analytic function.** Let $f_+$ be the solution equal to $e^{ikx}$ for $x\ge L$, and $f_-$ the one equal to $e^{-ikx}$ for $x\le 0$. Their initial data are entire functions of $k$, hence so are the solutions and their Wronskian $W=f_-f_+'-f_-'f_+$, which does not depend on $x$. The scattering state is $tf_+$, equal to $e^{ikx}+re^{-ikx}$ on the left. Its Wronskian with $f_-$ is $tW$ and, evaluated on the left, $2ik$. Thus

$$t(k)=\frac{2ik}{W(k)}. \tag{2}$$

Since $W$ is finite, $t$ can vanish only at $k=0$.

**Large $k$.** Write $f_+=e^{ikx}\mu(x)$. The wave equation with its condition at $x=L$ is equivalent to

$$\mu(x)=1+\int_x^L\frac{e^{2ik(y-x)}-1}{2ik}\,U(y)\mu(y)\,dy .$$

For $\mathrm{Im}\,k\ge0$ the fraction is at most $1/|k|$ in modulus, so iteration gives $|\mu|\le\exp(\int|U|dy/|k|)$. At $x=0$, $f_-=1$ and $f_-'=-ik$, so $W=2ik\mu(0)+\mu'(0)$. The two pieces are

$$2ik\mu(0)=2ik+\int_0^L(e^{2iky}-1)U\mu\,dy,\qquad \mu'(0)=-\int_0^Le^{2iky}U\mu\,dy .$$

Their sum is $W=2ik-\int_0^LU\mu\,dy$. Hence $t=1+O(1/k)$ throughout the closed upper half-plane.

**Poles are bound states.** If $W=0$ with $\mathrm{Im}\,k>0$, then $f_-=\beta f_+$ decays on both sides and is a bound state. Its eigenvalue $k^2$ is real, so $k=i\kappa$. On the real axis $W=0$ with $k\ne0$ is impossible: the current would have opposite signs on the two sides.

Each pole is simple. With a dot for $\partial/\partial k$, differentiating the wave equation gives $\dot f''=(U-k^2)\dot f-2kf$. Split $\dot W=A+B$, where

$$A=\dot f_-f_+'-\dot f_-'f_+,\qquad B=f_-\dot f_+'-f_-'\dot f_+ .$$

The terms with $U-k^2$ cancel in the $x$ derivatives, leaving $A'=2kf_-f_+$ and $B'=-2kf_-f_+$. At a bound state $A$ vanishes at $-\infty$ and $B$ at $+\infty$. Integrating each from its own end,

$$\dot W=2k\int_{-\infty}^{\infty}f_-f_+\,dx=2i\kappa\beta\int_{-\infty}^{\infty}f_+^2\,dx\neq0, \tag{3}$$

since $f_+$ is real at $k=i\kappa$.

**Removing the poles.** Define

$$t_0(k)=t(k)\prod_j\frac{k-i\kappa_j}{k+i\kappa_j}. \tag{4}$$

Each factor has modulus one for real $k$, so $|t_0|^2=T$. Above the axis $t_0$ has neither poles nor zeros. Therefore $\ln t_0$ is analytic there and falls as $1/k$; on the axis it has at most an integrable logarithm at $k=0$.

Take $k$ above the axis and close the contour with a large arc, which contributes nothing because the integrand falls as $1/q^2$. The point $k^*$ lies outside the contour. Cauchy's theorem gives

$$\ln t_0(k)=\int_{-\infty}^\infty\frac{\ln t_0(q)}{q-k}\frac{dq}{2\pi i},\qquad 0=\int_{-\infty}^\infty\frac{\ln t_0(q)}{q-k^*}\frac{dq}{2\pi i}.$$

The conjugate of the second equation is $0=-\int[\ln t_0(q)]^*/(q-k)\,dq/2\pi i$. Subtracting it from the first leaves the sum of the logarithm and its conjugate, which is $\ln T$:

$$\ln t_0(k)=\frac1{2\pi i}\int_{-\infty}^{\infty}\frac{\ln T(q)}{q-k}\,dq .$$

Now let $k$ reach the real axis from above, where $1/(q-k)$ becomes $\mathrm P\,1/(q-k)+i\pi\delta(q-k)$. The delta function returns $\frac12\ln T(k)$, and the imaginary part is

$$\theta_0(k)=-\frac1{2\pi}\mathrm P\!\!\int_{-\infty}^\infty\frac{\ln T(q)}{q-k}\,dq .$$

Because $U$ is real, $t(-q)=t(q)^*$ and $T$ is even. Adding the contributions of $q$ and $-q$ gives $1/(q-k)-1/(q+k)=2k/(q^2-k^2)$, hence the dispersion part of (1). Undoing (4) multiplies $t_0$ by factors $(k+i\kappa_j)/(k-i\kappa_j)$, each with phase $2\arctan(\kappa_j/k)$.

## Two settings besides the mesh

**The list of bound states.** The potential $U=-2\,\mathrm{sech}^2x$, in dimensionless form, shows what is lost without it. Substitution confirms the solution $\psi=(\tanh x-ik)e^{ikx}$. Its coefficients on the right and left are $1-ik$ and $-1-ik$, and there is no reflected wave, so

$$t=\frac{1-ik}{-1-ik}=\frac{k+i}{k-i}.$$

Thus $T=1$ at all energies, as in free space, yet $\theta=2\arctan(1/k)$, from the bound state at $\kappa=1$. No refinement of the mesh can tell the two cases apart. (This well has exponential tails, but its amplitude is explicit.) For a potential of strictly finite range, $T$ continued to negative energies does have poles at the bound levels. Virtual states give such poles too, however, and the continuation strongly amplifies errors in the data, so the levels are better computed separately.

A small error $\delta B$ in a binding energy $B=\hbar^2\kappa^2/2m$ shifts $\kappa$ by $\delta\kappa=m\,\delta B/(\hbar^2\kappa)$. Differentiating $2\arctan(\kappa/k)$ gives

$$\delta\theta\simeq\frac{2k\,\delta\kappa}{k^2+\kappa^2}. \tag{5}$$

**The type of threshold.** If $W(0)\ne0$, then $T\propto k^2$ near $k=0$. If $W(0)=0$, there is a half-bound state: a zero-energy solution constant on both sides. Since $|t|\le1$ requires $|W|\ge2|k|$ on the real axis, this zero of $W$ is simple and $t(0)$ is finite and nonzero.

The phase distinguishes the two. On the positive imaginary axis $t_0$ is real, has no zero and tends to one, so it is positive. With a half-bound state, $t_0(0)>0$ and $\theta_0(0^+)=0$. Otherwise choose a wave number $c>0$ and write

$$t_0(k)=\frac{k}{k+ic}\,t_{\rm reg}(k). \tag{6}$$

By the same argument $t_{\rm reg}(0)>0$, and the prefactor has phase $-\pi/2$ at $k=0^+$. Each bound state adds $\pi$, so

$$\theta(0^+)=(N-\tfrac12)\pi\ \text{(usual case)},\qquad \theta(0^+)=N\pi\ \text{(half-bound state)},$$

where $N$ does not count the half-bound state.

## Evaluating the integral

**Without a principal value.** The antiderivative of $1/(q^2-k^2)$ is $(1/2k)\ln|(q-k)/(q+k)|$. It vanishes at $q=0$ and $q=\infty$, and its values on the two sides of the symmetric gap around $k$ cancel in the limit. Hence $\ln T(k)$ may be subtracted from $\ln T(q)$ in (1) without changing the result. Put $q=ku$ below $k$ and $q=k/u$ above it. The two parts of the integral are

$$-\frac1k\int_0^1\frac{\ln T(ku)-\ln T(k)}{1-u^2}du,\qquad +\frac1k\int_0^1\frac{\ln T(k/u)-\ln T(k)}{1-u^2}du .$$

The subtracted terms cancel in the sum, and the factor $-k/\pi$ gives

$$\theta_0(k)=\frac1\pi\int_0^1\ln\frac{T(ku)}{T(k/u)}\,\frac{du}{1-u^2}. \tag{7}$$

At $u=1$ the integrand is finite. A calibration factor in $T$ cancels if it is the same at all energies from zero to infinity; for data that end at a finite energy, see the upper end of the window below.

**On a mesh, all energies together.** Put $k=c\tan(\varphi/2)$ and

$$w=\frac{ic-k}{ic+k}=\frac{1+ik/c}{1-ik/c}=e^{i\varphi}\quad(k\ \text{real}).$$

The upper half-plane becomes the disk $|w|<1$, since there $k$ is closer to $ic$ than to $-ic$. In the disk $\ln t_{\rm reg}=\sum_n a_nw^n$, with real $a_n$ because $t(-k^*)=t(k)^*$. The real part on the circle is known from the data:

$$g(\varphi)=\tfrac12\ln\frac{T(k)(k^2+c^2)}{k^2}=\sum_n a_n\cos n\varphi .$$

With $M$ nodes $\varphi_j=(j+\frac12)\pi/M$, $j=0,\dots,M-1$, the coefficients with $n<M$ are approximated by

$$a_0=\frac1M\sum_jg(\varphi_j),\qquad a_n=\frac2M\sum_jg(\varphi_j)\cos n\varphi_j .$$

The imaginary part is $\sum a_n\sin n\varphi$. Since $k/(k+ic)$ has phase $-\arctan(c/k)$,

$$\theta(k)=2\sum_j\arctan\frac{\kappa_j}{k}-\arctan\frac ck+\sum_{n\ge1}a_n\sin n\varphi . \tag{8}$$

On the mesh the sum ends at $n=M-1$. With a half-bound state, expand $\frac12\ln T$ itself and omit the term $-\arctan(c/k)$.

## Choosing the window and the mesh

**Upper end.** Suppose the data stop at $Q$ and $T=1$ is assumed beyond. The omitted part of (1) makes the reconstructed phase differ from the true one by

$$\delta\theta=\frac k\pi\int_Q^\infty\frac{\ln T(q)}{q^2-k^2}dq\le0\qquad(k<Q). \tag{9}$$

If $-\ln T\le\varepsilon$ beyond $Q$, the antiderivative used above gives

$$|\delta\theta|\le\frac{\varepsilon}{2\pi}\ln\frac{Q+k}{Q-k}.$$

The window should therefore extend until reflection is small, and well past the highest energy at which the phase is wanted: the bound grows without limit as $k$ approaches $Q$.

A constant calibration factor $a$ in the data no longer cancels when $T=1$ is assumed beyond $Q$. It adds $(\ln a/2\pi)\ln[(Q+k)/(Q-k)]$ to the phase. For $a=0.9$ and data ending at 0.5 eV, this is $-0.016$ rad at 100 meV, so the data should be calibrated before they are continued by $T=1$.

**Lower end.** An error $\delta\ln T$ confined to $q<q_1\ll k$ changes the phase by $(1/\pi k)\int_0^{q_1}\delta\ln T\,dq$, because $q^2-k^2\simeq-k^2$ there. In the usual case, continue the data below the first mesh point as $T\propto E$. Setting $T$ to zero there would make the logarithm diverge. The first point must lie low enough for this law to hold: for the stepped well below, data starting at 10 meV give an error of $-0.011$ rad at 100 meV, and data starting at 1 meV one of $-0.0004$ rad.

**Mesh density.** A resonance is a pole of $t$ at $k_r-i\gamma$, below the axis. It limits the decay of $a_n$ to the rate $|w|^{-n}$, with

$$|w|^{-2}=\frac{k_r^2+(c-\gamma)^2}{k_r^2+(c+\gamma)^2},\qquad |w|^{-1}\simeq1-\frac{2c\gamma}{k_r^2+c^2}\quad(\gamma\ll k_r).$$

A reduction by $e^{-p}$ needs $M\simeq p(k_r^2+c^2)/(2c\gamma)$, which is smallest at $c=k_r$, where it equals $pk_r/\gamma$. For a resonance of energy $E_r$ and full width $\Gamma$, the imaginary part of $\hbar^2(k_r-i\gamma)^2/2m$ is $-\hbar^2k_r\gamma/m=-\Gamma/2$. Hence $\gamma/k_r=\Gamma/4E_r$ and

$$M\simeq 4p\,E_r/\Gamma .$$

This is the requirement set by that one pole; other features of $T$ may need more nodes.

## A stepped quantum well

Consider a 5 nm layer at $-0.23$ eV followed by a 4 nm layer at $-0.12$ eV, measured from the outer band edge, with mass $0.067\,m_e$ everywhere. Then $\hbar^2/2m=0.56865$ eV nm². There are two bound levels, at $-163.2$ and $-39.7$ meV, with $\kappa=0.53572$ and $0.26409$ nm⁻¹.

At 100 meV, $k=\sqrt{0.100/0.56865}=0.41935$ nm⁻¹. The bound part is

$$2\arctan\frac{0.53572}{0.41935}+2\arctan\frac{0.26409}{0.41935}=1.813+1.124=2.937\ \text{rad}.$$

The dispersion part is $-0.363$ rad, and the sum is 2.575 rad, or 147.5°. The phase taken directly from the wave equation agrees to the printed digits. At other energies:

| $E$ (meV) | $T$ | bound (rad) | dispersion (rad) | $\theta$ (rad) |
|---|---|---|---|---|
| 10 | 0.315 | 4.867 | −1.100 | 3.767 |
| 50 | 0.916 | 3.586 | −0.606 | 2.980 |
| 200 | 0.890 | 2.307 | −0.267 | 2.041 |

Even where the well transmits 98 % of the electrons, at 100 meV, most of the phase comes from the bound levels. Near threshold, at $k=10^{-4}$ nm⁻¹, $\theta/\pi=1.4998$, close to the limit $N-\frac12=1.5$.

**Mesh.** With $c=1$ nm⁻¹, half the nodes lie below $\hbar^2c^2/2m=0.57$ eV. Between 1 meV and 2 eV the largest difference between (8) and the direct phase is $3.6\times10^{-3}$ rad for 16 nodes, $2.1\times10^{-5}$ for 64 and $1.1\times10^{-7}$ for 256. These runs use the model's $T$ at every node, including nodes far above 2 eV.

**Window.** Ending the data at 0.5 eV changes the phase at 100 meV by $-0.00033$ rad; ending them at 1.0 eV, by $-0.00013$ rad. For this well a window of 0.5 eV is ample at that energy.

**Bound levels.** If the shallow level is entered 1 meV too deep, $\delta\kappa=0.001/(2\times0.56865\times0.26409)=0.00333$ nm⁻¹, and (5) gives 0.0114 rad. The full change is 0.0113 rad, over thirty times the effect of ending the data at 0.5 eV. Here effort is better spent on the level than on a wider window.

**Delay.** A wave packet's arrival is shifted by $\hbar\,d\theta/dE=-4.4$ fs at 100 meV, relative to free motion. The sign is that of a particle which speeds up over the well. Classically, crossing the 9 nm takes 7.5 fs, against $mL/\hbar k=12.4$ fs for free motion, a gain of 4.9 fs.

**Other thresholds.** Two further structures with the same method of comparison cover the remaining cases. Two 3 nm barriers of 0.23 eV, 5 nm apart and with the same mass, have no bound state; (8) with 4096 nodes agrees with the direct phase to $1.4\times10^{-11}$ rad, and $\theta/\pi$ tends to $-\frac12$. A 4 nm well with $U=-(\pi/4)^2$ nm⁻² has one bound and one half-bound state; (7) with the bound part agrees to $3.9\times10^{-11}$ rad, and $\theta/\pi$ tends to 1.

## What a real heterostructure changes

The well's depths, widths and mass are rough values for undoped GaAs/AlGaAs layers. The following changes are relative to the 2.575 rad of the model at 100 meV, at fixed energy, and their inputs are rough too.

Giving up the constant mass brings two large changes of opposite sign. Masses of 0.092, 0.067 and 0.079 $m_e$ in the outer material, the GaAs layer and the step change the phase by $-0.37$ rad. Adding nonparabolicity, with gaps of 1.9, 1.5 and 1.7 eV, brings the combined change to $+0.08$ rad. The two effects largely offset each other in $\theta$ at this energy, but this depends on the reference: $\theta$ is measured against free motion in the outer material, whose wave number changes too. In the full phase $\theta+kL$ across the layers, the masses alone give $+0.28$ rad and both changes together $+0.84$ rad, so there the two effects add. These figures use the nonparabolicity coefficient $1/E_g$; with $(1-m/m_e)^2/E_g$ the combined changes are $+0.03$ and $+0.77$ rad. One extra monolayer of GaAs, 0.28 nm, adds 0.12 rad. A sheet of $10^{11}$ electrons per cm² in the well, represented by a rigid rise of both layers by 6.3 meV, gives $-0.08$ rad. The actual effect depends strongly on where the compensating charge sits. For donors on both sides, 20 nm from the edges of the well, the layers rise by about 15 meV and the band also rises over the two spacers, which together change the phase by about $-0.8$ rad. An energy spread of 6.6 meV, the thermal energy at 77 K, spreads the phase by 0.04 rad; the thermal window $-df/dE$ of a degenerate contact, with $f$ the Fermi function, has a standard deviation 1.8 times as large and gives about 0.08 rad. With an optical-phonon emission time of 150 fs, roughly the polar rate at room temperature, about 5 % of the electrons would emit a phonon while crossing; at 77 K the time is nearer 210 fs and the fraction about 3.5 %. All these phase changes exceed the error of a 0.5 eV window.

That window is ample for the model, not necessarily for the material. In AlGaAs with about 30 % aluminium, other conduction valleys begin roughly 0.1 eV above the band edge, and in GaAs about 0.3 eV above its own edge, which in this well is only about 0.07 eV above the outer band edge. At 100 meV an electron in the GaAs layer therefore already has enough energy for another valley, and the description by one channel holds only as far as the coupling to that valley is weak. A measured transmission up to 0.5 eV may contain further channels.

A mass step also changes the reconstruction itself. With the layer masses above and no nonparabolicity, reflection still reaches 2.5 % at $k=50$–60 nm⁻¹, against less than $10^{-8}$ for constant mass. These wave numbers lie far outside the range of an effective-mass description; they show that in this model $T$ does not tend to one. That alone does not spoil the dispersion integral, since $\ln T$ stays bounded; it makes the continuation by $T=1$ less accurate, with an error of $-0.003$ rad at 100 meV for a 0.5 eV window. The larger change is a missing term. A layer of width $d$ and mass ratio $\rho$ to the outside has wave number $\sqrt\rho\,k$ at large $k$ and contributes a phase $(\sqrt\rho-1)kd$. This phase has no counterpart in $T$, so it must be supplied separately; for the masses above the two layers give $-0.50$ rad at 100 meV. With this term added to (1), and the bound levels of the model with mass steps, the direct phase is reproduced numerically to about $10^{-8}$ rad at 10, 100 and 400 meV, reflection included. This holds for masses that do not depend on energy.

The derivation likewise does not cover a bias that leaves the outer levels unequal, several coupled channels, or a transmission that vanishes at a finite energy, which (2) excludes in the present model. In those cases a program's transmission amplitude should be used directly, if it is available, and not rebuilt from $T$. The numerical output below gives many of the values to more digits.

## Values computed for the example and the checks

```
mass 0.067 m_e; hbar^2/2m = 0.56865 eV nm^2
layers: 5.0 nm at -0.23 eV, 4.0 nm at -0.12 eV
bound level -163.200 meV, kappa 0.53572 nm^-1
bound level -39.659 meV, kappa 0.26409 nm^-1
level check by diagonalization: max diff 8.2e-04 meV
Lippmann-Schwinger check: |diff t| 7.3e-06
E(meV) k(1/nm) T | phase rad: bound, dispersion, sum, direct
10 0.13261 0.31474 | 4.86715 -1.09982 3.76733 3.76733
50 0.29652 0.91576 | 3.58573 -0.60603 2.97970 2.97970
100 0.41935 0.98060 | 2.93731 -0.36256 2.57475 2.57475
200 0.59305 0.89008 | 2.30719 -0.26659 2.04060 2.04060
sum at 100 meV: 147.52 degrees
folded integral: max phase error 3.4e-10 rad
series, c = 1 nm^-1, 1 meV to 2 eV: nodes, max error (rad)
     16 3.6e-03
     64 2.1e-05
    256 1.1e-07
   1024 2.1e-09
   4096 3.9e-11
exp(a0) 1.7019503; continued t_reg(ic) 1.7019503
double barrier, no bound state: max error 1.4e-11 rad
half-bound well: max error 3.9e-11 rad
phase/pi at k=1e-4 nm^-1: well, double barrier, half-bound
  1.4998 -0.5002 0.9999
reflectionless sech^2 well: max |diff t| 2.9e-05
data end at 0.5 eV: phase error at 100 meV -0.00033 rad
data end at 1.0 eV: phase error at 100 meV -0.00013 rad
shallow level 1 meV deeper: phase change 0.01126 rad
delay relative to free motion at 100 meV: -4.368 fs
neglected effects at 100 meV (rough inputs):
  masses out/well/step [0.092 0.067 0.079] m_e
  gaps out/well/step [1.9 1.5 1.7] eV
  layer masses: phase change -0.368 rad
  layer masses + nonparabolicity: 0.078 rad
  max R at k=50-60 nm^-1, layer masses: 0.0247
  same, constant mass: 5.7e-09
  charge 1e+11 cm^-2, eps_r 12.9: shift 6.31 meV
  phase change from that shift: -0.0811 rad
  GaAs layer wider by 0.28 nm: 0.1193 rad
  77 K: kT 6.64 meV, phase spread 0.0440 rad
  transit 7.52 fs, phonon emission time 150 fs
  phonon emission probability 0.049
```
